Student: If the nuclear dipole stays a point, why should the size of the nuclear charge enter the hyperfine constant at all?

Lecturer: Because the charge shapes the wave function that the dipole samples. We need three premises. First, one electron obeys the Dirac equation in the field of a fixed nucleus whose charge Ze fills a sphere of radius R uniformly. Second, the nuclear moment is a point dipole at the centre and acts in first order, giving an energy A I·j, with I and j the nuclear and electronic angular momenta in units of ħ. Third, the level is weakly bound: in the hyperfine integral we use the solution for zero binding energy in the unscreened nuclear potential, and the outer atom supplies a constant amplitude by normalising the state.

With "pt" marking a point charge, define

A = A_pt (1 − δ).

This δ is the Breit-Rosenthal-Crawford-Schawlow correction. We want its leading term as R → 0 at fixed Z.

Student: Then show me where the wave function comes in.

Lecturer: Set ħ = m = c = 1, with m the electron mass. The unit of length is then αa₀, where α is the fine-structure constant and a₀ the Bohr radius. Write ζ = Zα and γ = √(1 − ζ²), so that ζr stands for Zr/a₀ in ordinary units. Let the upper and lower radial functions of the spinor be P/r and iQ/r, with κ = −1 for s1/2 and κ = +1 for p1/2. At zero binding energy and potential energy V, the radial Dirac equations are

dP/dr = −κP/r + (2 − V)Q,
dQ/dr = κQ/r + VP.   (1)

The dipole's vector potential falls as 1/r², and the Dirac velocity operator joins upper to lower components. So A is the product of the nuclear g factor, a constant fixed by κ, and the radial integral

W = ∫₀^∞ (PQ/r²) dr.   (2)

The first two factors do not contain R. Hence δ = −(W − W_pt)/W_pt.

Student: A solution at zero binding energy cannot be normalised. How can W_pt mean anything?

Lecturer: The integral converges, as you will see, and the amplitude cancels in the ratio. I will check afterwards that R does not disturb the amplitude at our order. Put V = −ζ/r and θ = r d/dr. Equations (1) become

θP = −κP + (2r + ζ)Q,   θQ = κQ − ζP.

Apply θ to the second and eliminate P, using κ² = 1. This gives θ²Q = (γ² − 2ζr)Q. With x = √(8ζr) it is Bessel's equation of order 2γ. The solution that vanishes at the origin is

Q_pt = J_2γ(x),   P_pt = (κQ_pt − θQ_pt)/ζ.   (3)

Insert this in (2) and integrate the term containing θQ by parts. The boundary term is proportional to Q²/r, which vanishes at infinity and behaves as r^(2γ−1) at the origin. We therefore require γ > 1/2, that is, Zα < √3/2. Then

W_pt = [(κ − 1/2)/ζ] ∫₀^∞ (Q_pt²/r²) dr = 16(κ − 1/2) ∫₀^∞ J_2γ(x)² x⁻³ dx.

The Weber-Schafheitlin formula gives ∫₀^∞ J_ν(x)² x⁻³ dx = 1/[4ν(ν² − 1)] for ν > 1. With ν = 2γ,

W_pt = (2κ − 1)/[γ(4γ² − 1)].   (4)

Student: Now the nucleus is tiny. Why not treat its size as a small perturbation of the potential?

Lecturer: Scale the radius and see whether it is small. Put y = r/R. The potential of the sphere is V = −(ζ/R)u(y), with u = (3 − y²)/2 for y ≤ 1 and u = 1/y for y ≥ 1. The first term of the Bessel series gives Q_pt = N y^γ near the nucleus, where

N = (2ζR)^γ/Γ(2γ + 1)

and Γ is the gamma function. Write P = Np and Q = Nq. In (1) the factor 2 − V becomes (2R + ζu)/R, and as R → 0 we drop 2R beside ζu. With primes for d/dy,

p′ = −κp/y + ζuq,   q′ = κq/y − ζup.   (5)

The radius has disappeared. Shrinking the nucleus narrows the region in which the wave function is distorted, but leaves the relative distortion there unchanged. So we solve (5) to all orders in ζ.

Student: For both values of κ?

Lecturer: Take κ = −1 first. Outside the sphere, powers y^γ and y^(−γ) solve (5), and

q = y^γ + b y^(−γ),
ζp = −(1 + γ)y^γ − (1 − γ)b y^(−γ).   (6)

The coefficient of y^γ in q is 1, so that the solution joins the point solution at large y. Setting b = 0 gives p_pt and q_pt.

Inside, the regular solution has p and q proportional to

f(y) = Σ fₙ y^(2n+1),   h(y) = Σ hₙ y^(2n+2),

summed over n ≥ 0. Take f₀ = 1 and let coefficients with negative index vanish. Equating powers in (5) gives

(2n + 3)hₙ = −ζ(3fₙ − fₙ₋₁)/2,
2n fₙ = ζ(3hₙ₋₁ − hₙ₋₂)/2.   (7)

The series converge at y = 1, because the interior equations have no finite singular point other than the origin.

Both p and q are continuous at the surface. Define w = −ζf(1)/h(1). Matching the ratio p/q to (6) gives w(1 + b) = 1 + γ + (1 − γ)b, so

b = (1 + γ − w)/(w − 1 + γ).   (8)

Matching q itself fixes the factor multiplying f and h as (1 + b)/h(1). The interior integral of pq/y² is then

K = [(1 + b)/h(1)]² ∫₀¹ (fh/y²) dy.   (9)

Student: But (6) holds near the nucleus, and W runs to infinity. With those powers your integral diverges.

Lecturer: We need the difference W − W_pt, and the growing term cancels in it. Define

B = ζ ∫₀^∞ [(pq − p_pt q_pt)/y²] dy.

Outside, (6) gives

ζpq = −(1 + γ)y^(2γ) − 2b − (1 − γ)b² y^(−2γ).

The first term is the point-charge product. Divide the other two by y² and integrate from 1 to infinity. Inside, take ζK and subtract the point-charge integral, which is −(1 + γ)/(2γ − 1). Together,

B = ζK + (1 + γ)/(2γ − 1) − 2b − (1 − γ)b²/(2γ + 1).   (10)

This number depends on ζ and not on R. Restoring the scales,

W − W_pt = N²B/(ζR) = 2B(2ζR)^(2γ−1)/Γ(2γ + 1)².

Divide by (4) with κ = −1, change the sign and return to ordinary units:

δ_s = C (2ZR/a₀)^(2γ−1),
C = 2γ(4γ² − 1)B/[3Γ(2γ + 1)²].   (11)

Student: You still owe me the amplitude. And you threw away the term 2R.

Lecturer: Count powers. By (6), the admixture of the second solution has relative size b(R/r)^(2γ). At a fixed atomic radius, the boundary condition passed to the outer atom therefore changes at order R^(2γ). The energy and the normalising amplitude of an isolated level respond at that same order.

The term 2R corrects the functions by a relative amount of order Ry = r. Within the nucleus this adds order R^(2γ) to W − W_pt. Outside it multiplies the cross term, of order R^(2γ)/r², by r. Integration from R to an atomic radius then gives order R^(2γ) ln(1/R). Divided by R^(2γ−1), each of these contributions vanishes as R → 0, so (11) is the leading term.

Student: And p1/2? Its orbital angular momentum should keep it away from the nucleus, so I expect a different power.

Lecturer: Equations (5) say otherwise. If (p, q) solves them for κ = −1, substitution shows that (−q, p) solves them for κ = +1. The two components exchange roles, and the exponent γ stays.

To restore the coefficient 1 of y^γ in the lower function, multiply the new pair by −ζ/(1 + γ). The product pq, for the sphere and the point alike, is then multiplied by

−ζ²/(1 + γ)² = −(1 − γ)/(1 + γ),

and so is B. By (4), W_pt is multiplied by −1/3. Therefore

δ_p = 3[(1 − γ)/(1 + γ)] δ_s.   (12)

The power of R is the same, and the difference lies in the coefficient.

Student: I would trust C more if I could evaluate it by hand somewhere.

Lecturer: Let ζ → 0 in C, the limit R → 0 having been taken first. Then γ → 1, and (6) gives ζp = −2y outside. The first of equations (5), multiplied by ζ, reduces to (ζp)′ = ζp/y, so ζp = −2y inside too. The second becomes (yq)′ = 2y²u. Integrating from the origin,

q = y² − y⁴/5 for y ≤ 1.

Thus 1 + b = 4/5 and b = −1/5, while

ζK = −2 ∫₀¹ (y − y³/5) dy = −9/10.

Equation (10) gives B = −9/10 + 2 + 2/5 = 3/2. Since Γ(3) = 2, we have C = B/2 = 3/4, and

δ_s → (3/2) ZR/a₀.   (13)

In (12), (1 − γ)/(1 + γ) tends to ζ²/4, so δ_p → (9/8)(Zα)² ZR/a₀.

Student: A_pt belongs to a fictitious nucleus. Can you get a statement that does not contain it?

Lecturer: Compare two isotopes. They share Z, and hence γ and C. The logarithmic derivative of (11) or (12) gives, to first order in the change of radius,

dδ = (2γ − 1) δ dR/R.   (14)

For a fixed nucleus they also share A_pt/g. If isotope 2 has radius R + dR and isotope 1 has radius R, then

Δ = (A₁/g₁)/(A₂/g₂) − 1 = (δ₂ − δ₁)/(1 − δ₂).

To first order in dR this is

Δ = (2γ − 1)[δ/(1 − δ)] dR/R.   (15)

Student: Then put in numbers for the 6s electron of gold. Where does the 6 go?

Lecturer: Under our third premise it goes into the amplitude, which cancels. Take Z = 79 and mass numbers M = 197 and 199. For the radii assume the model law R = r₀M^(1/3), with an assumed r₀ = 1.2 fm. The results belong to this model of the gold nucleus and its 6s level.

We have ζ = 0.5765 and γ = 0.8171, which exceeds 1/2 as required. The exponent is 2γ − 1 = 0.6342. Summing (7) through n = 8 and using (8) to (11),

w = 2.410,
b = −0.2663,
ζK = −0.7862,
B = 2.607,
C = 1.102.

For the lighter isotope R = 6.98 fm and 2ZR/a₀ = 0.0208, so

δ_s = 0.0946,   A/A_pt = 0.905.

Student: Would the simple formula (13) have done?

Lecturer: It gives 0.0156, and the result of (11) is larger by a factor of 6.1. The base 2ZR/a₀ is less than one, so lowering the exponent from 1 to 0.634 raises its power, and C exceeds 3/4 as well.

For the heavier isotope the radius grows by dR/R = 0.00337. Equation (14) gives dδ = 2.02 × 10⁻⁴, and (15) gives Δ = 2.24 × 10⁻⁴. In this model the 6s hyperfine constant per unit g factor is larger in the lighter isotope by that fraction.